\section*{Office hours: a graded dot, its wall, and the small component}

\textbf{Lecturer:} Take a model dot in a graded narrow-gap semiconductor whose two bands obey
\begin{equation}
H=v\,\boldsymbol\alpha\cdot\mathbf p+\beta\,(mv^2+S(r))+V(r),
\end{equation}
with $\beta=\mathrm{diag}(1,-1)$ and the same $v$ and $m$ inside and outside. Setting $v=c$ gives the Dirac equation with a scalar potential $S$ and a vector potential $V$. For uniform potentials the band edges at $\mathbf p=0$ are $mv^2+V+S$ and $-mv^2+V-S$. Count the energy as $mv^2+E$ and write the state as $(\varphi,\chi)$. The two rows are
\begin{equation}
v\,\boldsymbol\sigma\cdot\mathbf p\,\chi=(E-V-S)\varphi,\qquad
v\,\boldsymbol\sigma\cdot\mathbf p\,\varphi=D\chi,\qquad
D=2mv^2+E-V+S .
\end{equation}
Where $D\neq0$, the second row gives $\chi=v\,\boldsymbol\sigma\cdot\mathbf p\,\varphi/D$.

\textbf{Student:} And the dot itself?

\textbf{Lecturer:} Equal harmonic wells, $V=S=\tfrac14m\omega^2r^2$, for $r<a$. Outside stands a scalar wall, $V=0$ and $S=S_0$. The assumed parameters are $mv^2=$ 100 meV, $v=$ 5 × 10⁵ m/s, $\hbar\omega=$ 30 meV, $a=$ 10 nm and $S_0=$ 150 meV. We want the lowest $l=1$ levels, with $j=3/2$ and $j=1/2$.

\subsection*{Wrong attempt: the matching condition and the conclusion are false}

\textbf{Student:} Inside, $V-S=0$, so $D=2mv^2+E$ is constant. Since $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$, elimination leaves
\begin{equation}
\frac{v^2p^2}{2mv^2+E}\,\varphi+\tfrac12m\omega^2r^2\varphi=E\varphi .
\end{equation}
There is no spin in it. With $\varphi=R(r)\,\Omega$, where $\Omega$ is a spin-angle function of definite $l$ and $j$, the regular $l=1$ solution is
\begin{equation}
R_{\rm in}=r\,e^{-\lambda r^2/2}M\!\left(\tfrac54-\tfrac{k^2}{4\lambda},\tfrac52,\lambda r^2\right),\quad
k^2=\frac{(2mv^2+E)E}{\hbar^2v^2},\quad
\lambda^2=\frac{(2mv^2+E)\,m\omega^2}{2\hbar^2v^2},
\end{equation}
with Kummer's function $M$. Outside, $D=2mv^2+E+S_0$ is constant too, and the decaying solution is
\begin{equation}
R_{\rm out}\propto e^{-\kappa r}\left(\frac1{\kappa r}+\frac1{\kappa^2r^2}\right),\qquad
\hbar^2v^2\kappa^2=(S_0-E)(2mv^2+E+S_0).
\end{equation}
Now I join them as in any Schr\"odinger problem:
\begin{equation}
R_{\rm in}=R_{\rm out},\qquad R'_{\rm in}=R'_{\rm out}\qquad(r=a).\qquad\textbf{[wrong]}
\label{wrong}
\end{equation}
With $L=aR'/R$ at the wall this reads $L_{\rm in}=L_{\rm out}$, where $L_{\rm out}=-\kappa a-(\kappa a+2)/(\kappa a+1)$. The nodeless root is $E=$ 77.85 meV. Nothing in the condition knows $j$, so the two levels coincide and the splitting is zero. \textbf{[wrong]}

\subsection*{The symptom}

\textbf{Lecturer:} Compute your small component on both sides of the wall.

\textbf{Student:} It is $v\,\boldsymbol\sigma\cdot\mathbf p\,\varphi/D$. My $R$ and $R'$ are continuous, so the numerator is continuous. The denominator jumps. Then $\chi$ just outside is 0.649 times $\chi$ just inside. Why should that matter? It is the small component.

\textbf{Lecturer:} Put the jump into the first row. The derivative in $\boldsymbol\sigma\cdot\mathbf p\,\chi$ turns it into a delta function at $r=a$. The right-hand side, $(E-V-S)\varphi$, is finite there. Your state therefore fails the Dirac equation at the wall, although it satisfies it on either side.

\textbf{Student:} Could $\varphi$ jump instead, to repair this?

\textbf{Lecturer:} The second row forbids it. A jump of $\varphi$ would put a delta function into $\boldsymbol\sigma\cdot\mathbf p\,\varphi$, while $D\chi$ is finite. For bounded components and finite steps, both $\varphi$ and $\chi$ are continuous.

\subsection*{The faulty line}

\textbf{Student:} So the fault is $R'_{\rm in}=R'_{\rm out}$ in (\ref{wrong}). Yet a continuous slope is what the Schr\"odinger equation demands.

\textbf{Lecturer:} It demands that when the coefficient of the second derivative is the same constant on both sides. Here elimination gives
\begin{equation}
v^2\,\boldsymbol\sigma\cdot\mathbf p\,\frac1D\,\boldsymbol\sigma\cdot\mathbf p\,\varphi=(E-V-S)\varphi ,
\end{equation}
and $1/D$ stands between the two derivatives. You solved this equation separately in two regions where $D$ is constant, and then dropped what happens between them.

\textbf{Student:} Then I match $R'/D$, as for a position-dependent mass.

\textbf{Lecturer:} That condition does not contain $j$ either. It gives one level at 73.27 meV and again no splitting. We need the spin part of $\boldsymbol\sigma\cdot\mathbf p$.

\subsection*{The mended derivation}

\textbf{Lecturer:} Let $\mathbf l=\mathbf r\times\mathbf p$ and $\mathbf s=\hbar\boldsymbol\sigma/2$. From $(\boldsymbol\sigma\cdot\hat{\mathbf r})(\boldsymbol\sigma\cdot\mathbf p)=\hat{\mathbf r}\cdot\mathbf p+i\boldsymbol\sigma\cdot\mathbf l/r$ and $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$,
\begin{equation}
\boldsymbol\sigma\cdot\mathbf p\,(R\,\Omega)=-i\hbar\left(R'-\frac{q}{r}R\right)\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega ,
\end{equation}
where $q$ is the eigenvalue of $\boldsymbol\sigma\cdot\mathbf l/\hbar$: $q=l$ for $j=l+\tfrac12$ and $q=-(l+1)$ for $j=l-\tfrac12$. The function $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega$ has the eigenvalue $-q-2$. With $G=(R'-qR/r)/D$, the second application gives
\begin{equation}
-\hbar^2v^2\left(G'+\frac{q+2}{r}G\right)=(E-V-S)R .
\end{equation}

\textbf{Student:} Where is the spin--orbit term?

\textbf{Lecturer:} Expand $G$ and use $q(q+1)=l(l+1)$, which holds for both values of $q$:
\begin{equation}
-\hbar^2v^2\left\{\frac1D\left[R''+\frac2rR'-\frac{l(l+1)}{r^2}R\right]+\left(\frac1D\right)'\left(R'-\frac qrR\right)\right\}=(E-V-S)R .
\end{equation}
The central potential is $V+S$. Since $(1/D)'=(V-S)'/D^2$ and $\mathbf l\cdot\mathbf s=\hbar^2q/2$, the term with $q$ is
\begin{equation}
\frac{2v^2}{D^2}\,\frac1r\frac{d(V-S)}{dr}\,\mathbf l\cdot\mathbf s
\;\longrightarrow\;
\frac{1}{2m^2v^2r}\frac{d(V-S)}{dr}\,\mathbf l\cdot\mathbf s ,
\end{equation}
where the arrow sets $D\to2mv^2$, the leading order for $|E-V+S|\ll2mv^2$.

\textbf{Student:} My wells have $V=S$. I still say there is no splitting.

\textbf{Lecturer:} That is right if $V-S$ is constant everywhere. Then $(1/D)'=0$, the radial equation contains $j$ through $l(l+1)$ alone, and the splitting vanishes without any expansion. For equal wells without a wall, $k^2=(2N+3)\lambda$ with $N=2n+l$, where $n$ counts the radial nodes. Thus
\begin{equation}
E\sqrt{1+\frac{E}{2mv^2}}=\left(N+\tfrac32\right)\hbar\omega ,
\end{equation}
and all $l$ with the same $N$ share one energy; $N=1$ lies at 65.14 meV. Your dot, however, has $V-S=0$ inside and $V-S=-S_0$ outside. The whole spin--orbit coupling sits in the wall.

\textbf{Student:} A delta function multiplied by a jumping $1/D^2$ looks ambiguous.

\textbf{Lecturer:} So integrate the equation for $G$ across $r=a$. The other terms are finite, hence $G$ is continuous. This is the continuity of $\chi$:
\begin{equation}
\frac{L_{\rm in}-q}{2mv^2+E}=\frac{L_{\rm out}-q}{2mv^2+E+S_0},\qquad R_{\rm in}=R_{\rm out}.
\label{right}
\end{equation}
For $l=1$ insert $q=1$ for $j=3/2$ and $q=-2$ for $j=1/2$. The nodeless roots are
\begin{center}
\begin{tabular}{lcc}
Matching at $r=a$ & $j=3/2$ (meV) & $j=1/2$ (meV)\\ \hline
$R'$ continuous (wrong) & 77.85 & 77.85\\
$\chi$ continuous & 72.28 & 74.98
\end{tabular}
\end{center}

\textbf{Student:} Can I check these without trusting the matching condition?

\textbf{Lecturer:} Multiply the equation for $G$ by $Rr^2$ and integrate by parts. If $R$ and $G$ are continuous, the surface terms at the wall cancel and
\begin{equation}
\hbar^2v^2\int_0^\infty\frac{(R'-qR/r)^2}{D}\,r^2dr=\int_0^\infty(E-V-S)R^2r^2dr .
\end{equation}
Both mended states satisfy this balance. For your state with $q=1$, the left side is 0.912 times the right side.

\subsection*{The size of the error}

\textbf{Student:} How far off was I?

\textbf{Lecturer:} Your level is too high by 5.57 meV for $j=3/2$ and by 2.87 meV for $j=1/2$. You also lost the splitting $E_{1/2}-E_{3/2}=$ 2.70 meV. These are values of the model with its assumed parameters.

\textbf{Student:} And if I had used slope matching at some radius inside the unbroken equal wells?

\textbf{Lecturer:} The error would be zero. There $D$ is the same on both sides, and continuity of $(R'-qR/r)/D$ together with that of $R$ becomes continuity of $R'$. The degenerate ladder cannot reveal the fault; the step in $V-S$ does.

\textbf{Student:} One more objection. The level with $j=3/2$ lies lower. For an attractive vector well that rises outwards, the leading term puts it higher.

\textbf{Lecturer:} Your wall is scalar. For a given central potential $W=V+S$, pure vector binding has $V-S=W$ and pure scalar binding has $V-S=-W$, so the leading spin--orbit term changes sign. Test it here: replace the wall by $V=S_0$, $S=0$. The central potential stays the same, while $2mv^2+E+S_0$ becomes $2mv^2+E-S_0$ in (\ref{right}) and in $\kappa$. Then $E_{1/2}-E_{3/2}=$ -3.51 meV, with the opposite sign.

\textbf{Student:} So I match $\varphi$ and $\chi$, and the slope of $\varphi$ takes whatever jump follows.

\textbf{Lecturer:} Yes, and equation (\ref{right}) fixes that jump:
\begin{equation}
L_{\rm out}-L_{\rm in}=\frac{S_0}{2mv^2+E}\,(L_{\rm in}-q).
\end{equation}
It depends on $q$, and through it the wall splits the doublet.